# Exchange-correlation energy from imaginary-frequency response, and the RPA trace formula: a numerical check

```python
# Result under test (adiabatic-connection fluctuation-dissipation formula and RPA).
# H_lam = T + lam*W + sum_r v_lam(r) n(r), with v_lam fixing the density n for every lam.
#   Exc    = int_0^1 dlam { -int_0^inf dw/(2pi) Tr[chi_lam(iw) v] - (1/2) sum_r v(r,r) n(r) }
#   Ec_RPA = int_0^inf dw/(2pi) Tr[ ln(1 - chi_s v) + chi_s v ] = (1/2)(sum Omega - Tr A)
# chi_lam(iw): density response at imaginary frequency, chi_s = chi_0 (Kohn-Sham), v: pair kernel,
# W_lam = <W>_lam - U_H, D = e_a - e_i, K = (ia|jb), A = D + 2K, B = 2K (closed shell).
# Part 1: six-site chain solved exactly (energies in hopping t). Part 2: Be atom (hartree).
import numpy as np
from itertools import combinations
from scipy.integrate import solve_ivp
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, cc, ao2mo, lib
lib.num_threads(1)
HA_EV = physical_constants['Hartree energy in eV'][0]

step = 0.3                                   # trapezoid rule in ln(w)
freq = np.exp(np.arange(-32.0, 32.01, step)); wfreq = step*freq
xg, wg = np.polynomial.legendre.leggauss(16)
lams, wlam = (0.5*(xg + 1))[::-1], (0.5*wg)[::-1]

def pair_eigs(D, K, w, g=4.0):               # eigenvalues x >= 0 of -chi_s v in pair space
    s = np.sqrt(g*D/(D**2 + w**2))
    return np.linalg.eigvalsh(s[:, None]*K*s[None, :])

def plasmon(D, K):                           # positive roots of the full RPA eigenproblem
    A, B = np.diag(D) + 2*K, 2*K
    ev = np.linalg.eigvals(np.block([[A, B], [-B, -A]]))
    assert np.abs(ev.imag).max() < 1e-7
    Om = np.sort(ev.real)[len(D):]
    return 0.5*(Om.sum() - np.trace(A)), Om, np.trace(A)

# ---------------- Part 1: lattice model ----------------
L, U = 6, 4.0
vext = np.array([-1.0, 0.0, -0.5, 0.0, 0.5, -1.0])
idx = np.arange(L)
v = U/np.sqrt(1.0 + (idx[:, None] - idx[None, :])**2)
T1 = -(np.eye(L, k=1) + np.eye(L, k=-1))
conf = list(combinations(range(L), 2)); nc = len(conf)
occ = np.array([[1.0*(r in c) for r in range(L)] for c in conf])
Tsp = np.zeros((nc, nc))                     # neighbour hops on an open chain carry no sign
for p in range(nc):
    for q in range(nc):
        d = occ[p] - occ[q]; nz = np.nonzero(d)[0]
        if len(nz) == 2 and nz[1] - nz[0] == 1:
            Tsp[p, q] = -1.0
T = np.kron(Tsp, np.eye(nc)) + np.kron(np.eye(nc), Tsp)
nop = (occ[:, None, :] + occ[None, :, :]).reshape(-1, L)
Wd = np.array([sum(v[x, y] for x, y in combinations(a + b, 2)) for a in conf for b in conf])

def solve(lam, pot):
    E, V = np.linalg.eigh(T + np.diag(lam*Wd + nop@pot))
    psi = V[:, 0]
    return dict(E=E[0], psi=psi, n=psi**2@nop, a=(psi[:, None]*nop).T@V[:, 1:],
                Om=E[1:] - E[0], pot=pot, W=psi**2@Wd)

def chi(s, w):
    w = np.atleast_1d(w)
    lor = s['Om']/(s['Om']**2 + w[:, None]**2)
    return -2*(s['a'][None]*lor[:, None, :])@s['a'].T

full = solve(1.0, vext); n0 = full['n']; UH = 0.5*n0@v@n0

def invert(lam, pot):
    s = solve(lam, pot - pot.mean())
    for _ in range(60):
        r = s['n'] - n0; err = np.linalg.norm(r)
        if err < 1e-12:
            s['F'] = s['E'] - s['pot']@n0
            return s
        dv = -np.linalg.solve(chi(s, 0.0)[0] - 1.0/L, r); t = 1.0
        while True:
            new = solve(lam, s['pot'] + t*dv)
            if np.linalg.norm(new['n'] - n0) < err or t < 1e-3:
                break
            t *= 0.5
        s = new
    raise AssertionError('density inversion failed')

def W_from_response(s):
    C = -np.tensordot(wfreq, chi(s, freq), 1)/np.pi
    cov = (nop*s['psi'][:, None]**2).T@nop - np.outer(s['n'], s['n'])
    assert np.abs(C - cov).max() < 1e-9      # fluctuation-dissipation, element by element
    Wl = 0.5*np.sum(v*C) - 0.5*np.diag(v)@s['n']
    assert abs(Wl - (s['W'] - 0.5*s['n']@v@s['n'])) < 1e-9
    return Wl

pot, Wl, gaps, pots = vext, [], [], []
for lam in lams:
    s = invert(lam, pot); pot = s['pot']; pots.append(pot)
    Wl.append(W_from_response(s)); gaps.append(s['Om'][0])
ks = invert(0.0, pot)
assert min(gaps + [ks['Om'][0], full['Om'][0]]) > 1e-2
Exc_acfd = wlam@np.array(Wl)
eps, C = np.linalg.eigh(T1 + np.diag(ks['pot'])); Co, Cv = C[:, :2], C[:, 2:]
assert np.abs(2*(Co**2).sum(1) - n0).max() < 1e-10
Ts = 2*np.trace(Co.T@T1@Co); F1 = full['E'] - vext@n0
Exc_def = F1 - Ts - UH
assert abs(Exc_acfd - Exc_def) < 1e-7
half = invert(0.5, pots[8]); h = 1e-3        # Hellmann-Feynman at fixed density
dF = (invert(0.5 + h, half['pot'])['F'] - invert(0.5 - h, half['pot'])['F'])/(2*h)
assert abs(dF - half['W']) < 1e-5
P = Co@Co.T; Ex = -np.sum(v*P*P)
W0, Wh, W1 = W_from_response(ks), W_from_response(half), W_from_response(full)
assert abs(W0 - Ex) < 1e-9
Phi = (Co[:, :, None]*Cv[:, None, :]).reshape(L, -1)
D = (eps[None, 2:] - eps[:2, None]).ravel(); K = Phi.T@v@Phi
chis = -(Phi[None]*(4*D/(D**2 + freq[:, None]**2))[:, None, :])@Phi.T
assert np.abs(chis - chi(ks, freq)).max() < 1e-9

# real-time definition: perturbation eta*exp(w t) on site 1, density read at t = 0
wt, eta, t0, site = 1.0, 1e-3, -22.0, 1
Hc = (T + np.diag(Wd + nop@vext - full['E'])).astype(complex)
def run_exact(e):
    f = lambda t, y: -1j*(Hc@y + e*np.exp(wt*t)*nop[:, site]*y)
    y = solve_ivp(f, (t0, 0), full['psi'].astype(complex), method='DOP853',
                  rtol=1e-10, atol=1e-12).y[:, -1]
    return np.abs(y)**2@nop
def run_hartree(e):
    hs = T1 + np.diag(ks['pot'])
    def f(t, y):
        c = y.reshape(L, 2)
        u = v@(2*(np.abs(c)**2).sum(1) - n0); u[site] += e*np.exp(wt*t)
        return (-1j*(hs@c + u[:, None]*c)).ravel()
    y = solve_ivp(f, (t0, 0), Co.astype(complex).ravel(), method='DOP853',
                  rtol=1e-11, atol=1e-13).y[:, -1]
    return 2*(np.abs(y.reshape(L, 2))**2).sum(1)
td = (run_exact(eta) - run_exact(-eta))/(2*eta); c1 = chi(full, wt)[0]
assert np.abs(td - c1[:, site]).max() < 1e-5
cs = chi(ks, wt)[0]; cr = np.linalg.solve(np.eye(L) - cs@v, cs)
tdh = (run_hartree(eta) - run_hartree(-eta))/(2*eta)
assert np.abs(tdh - cr[:, site]).max() < 1e-5

def Wc_rpa(lam):
    cl = np.linalg.solve(np.eye(L) - lam*chis@v, chis)
    return -wfreq@np.einsum('wij,ji->w', cl - chis, v)/(2*np.pi)
Ec_lam = sum(a*Wc_rpa(l) for a, l in zip(wlam, lams))
Lc = np.linalg.cholesky(v); x = np.linalg.eigvalsh(-Lc.T@chis@Lc)
assert x.min() > -1e-12
Ec_log = wfreq@(np.log1p(x) - x).sum(1)/(2*np.pi)
Ec_pl = plasmon(D, K)[0]
assert abs(Ec_log - Ec_lam) < 1e-8 and abs(Ec_log - Ec_pl) < 1e-9

def second_order(D, K, no):
    DD = D[:, None] + D[None, :]; nv = len(D)//no
    Kx = K.reshape(no, nv, no, nv).transpose(0, 3, 2, 1).reshape(K.shape)
    return -2*np.sum(K*K/DD), np.sum(K*Kx/DD)
Ed, Ee = second_order(D, K, 2)
assert abs(Ed + 0.5*wfreq@(x**2).sum(1)/(2*np.pi)) < 1e-9 and Ed < Ec_log < 0
G = (Co.T@(np.diag(v@n0) - v*P)@Cv).ravel()  # Hartree plus nonlocal exchange, ia block
u = np.linalg.solve((Phi/D)@Phi.T + 1.0/L, Phi@(G/D))
Es = -2*np.sum((G - Phi.T@u)**2/D)
h = 2e-3; st = {k: invert(k*h, ks['pot']) for k in (-2, -1, 1, 2)}
der = lambda q: (8*(st[1][q] - st[-1][q]) - (st[2][q] - st[-2][q]))/(12*h)
assert abs(0.5*der('W') - (Ed + Ee + Es)) < 1e-7
assert np.abs(der('pot') + u - u.mean()).max() < 1e-6
e1, c = np.linalg.eigh(T1 + np.diag(vext))   # one electron: W_lam = -U_H, so exact Ec = 0
P1 = c[:, :1]*c[:, 1:]; D1 = e1[1:] - e1[0]; K1 = P1.T@v@P1; n1 = c[:, 0]**2
x1 = np.array([pair_eigs(D1, K1, w, 2.0) for w in freq])
Exc1 = wfreq@x1.sum(1)/(2*np.pi) - 0.5*np.diag(v)@n1
assert abs(Exc1 + 0.5*n1@v@n1) < 1e-9
Ec1 = wfreq@(np.log1p(x1) - x1).sum(1)/(2*np.pi)
assert Ec1 < -1e-3

vec = lambda a: ' '.join('%.4f' % z for z in a)
print('CHAIN: L=%d, 2 up + 2 down, U=%.1f t; energies in t' % (L, U))
print('vext (t):', vec(vext))
print('density (per site):', vec(n0))
print('v_s, zero mean (t):', vec(ks['pot']))
print('KS levels (t):', vec(eps))
print('smallest many-body gap on lambda nodes = %.4f t' % min(gaps))
print('E0 = %.6f t, F1 = %.6f t' % (full['E'], F1))
print('Ts = %.6f t, U_H = %.6f t' % (Ts, UH))
print('self term (1/2) sum v_rr n_r = %.6f t' % (0.5*np.diag(v)@n0))
print('W_0, W_0.5, W_1 = %.6f %.6f %.6f t' % (W0, Wh, W1))
print('lam=0.5: dF/dlam = %.6f t, <W> = %.6f t' % (dF, half['W']))
print('Exc definition = %.8f t, Exc ACFD = %.8f t' % (Exc_def, Exc_acfd))
print('Ex = %.6f t, Ec exact = %.6f t' % (Ex, Exc_def - Ex))
print('chi_1(1,1; w=1t): Lehmann %.6f, propagated %.6f 1/t' % (c1[1, 1], td[1]))
print('chi_RPA(1,1; w=1t): Dyson %.6f, TD Hartree %.6f 1/t' % (cr[1, 1], tdh[1]))
print('chi_s(1,1; w=1t) = %.6f 1/t' % cs[1, 1])
print('largest x of -chi_s v at w->0 = %.4f (dimensionless)' % x[0].max())
print('Ec RPA log / lambda / plasmon = %.8f %.8f %.8f t' % (Ec_log, Ec_lam, Ec_pl))
print('Wc(lam=1): exact %.6f t, RPA %.6f t' % (W1 - W0, Wc_rpa(1.0)))
print('GL2 direct / exchange / singles = %.6f %.6f %.6f t' % (Ed, Ee, Es))
print('GL2 sum = %.7f t, half slope of W = %.7f t' % (Ed + Ee + Es, 0.5*der('W')))
print('one electron: Exc ACFD = %.6f t, U_H = %.6f t' % (Exc1, 0.5*n1@v@n1))
print('one electron: Ec RPA = %.6f t' % Ec1)

# ---------------- Part 2: Be atom, RPA on PBE orbitals ----------------
print('Be ATOM: PBE orbitals, all electrons; energies in hartree')
res = {}
for basis in ('cc-pvdz', 'cc-pvtz', 'cc-pvqz'):
    mol = gto.M(atom='Be 0 0 0', basis=basis, verbose=0)
    eri = mol.intor('int2e', aosym='s8')
    mf = dft.RKS(mol); mf.xc = 'PBE'; mf.grids.level = 3
    mf.chkfile = None; mf._eri = eri; mf.conv_tol = 1e-10; mf.kernel()
    assert mf.converged
    co, cv, e = mf.mo_coeff[:, :2], mf.mo_coeff[:, 2:], mf.mo_energy
    D = (e[None, 2:] - e[:2, None]).ravel()
    K = ao2mo.general(eri, (co, cv, co, cv), compact=False); K = 0.5*(K + K.T)
    dm = mf.make_rdm1(); Ex = -0.25*np.sum(dm*mf.get_k(mol, dm))
    x = np.array([pair_eigs(D, K, w) for w in freq])
    assert x.min() > -1e-12
    assert abs(wfreq@x.sum(1)/(2*np.pi) - np.trace(K)) < 1e-9
    Ec = wfreq@(np.log1p(x) - x).sum(1)/(2*np.pi)
    Epl, Om, trA = plasmon(D, K)
    assert abs(Ec - Epl) < 1e-8
    Ed, Ee = second_order(D, K, 2)
    assert Ed < Ec < 0
    res[basis] = (np.trace(K), Ex)
    print('%s (%d AOs): sum(ia|ia) = %.4f, Ex = %.5f, Ec RPA = %.6f Ha'
          % (basis, mol.nao, np.trace(K), Ex, Ec))
    if basis == 'cc-pvtz':
        keep = (mol, eri, mf, dm, D, K, Ex, Ec, Epl, Om, trA, Ed, Ee)
r = list(res.values())
assert r[0][0] < r[1][0] < r[2][0] and abs(r[2][1] - r[0][1]) < 0.05*(r[2][0] - r[0][0])
mol, eri, mf, dm, D, K, Ex, Ec, Epl, Om, trA, Ed, Ee = keep
X = -(4*D/(D**2 + freq[:, None]**2))[:, :, None]*K[None]   # chi_s v in pair space
I = np.eye(len(D))
Ec_lam = -sum(a*wfreq@np.einsum('wii->w', np.linalg.solve(I - l*X, X) - X)
              for a, l in zip(wlam, lams))/(2*np.pi)
assert abs(Ec_lam - Ec) < 1e-8
def integrand(w):
    y = pair_eigs(D, K, w); return (np.log1p(y) - y).sum()
tail = -8*np.sum(D[:, None]*K*D[None, :]*K)
assert abs(integrand(1e3)*1e12/tail - 1) < 1e-3
hf = scf.RHF(mol); hf.chkfile = None; hf._eri = eri; hf.conv_tol = 1e-10
E_exx = hf.energy_tot(dm=dm); hf.kernel()
mycc = cc.CCSD(hf); mycc.incore_complete = True; mycc.kernel()
assert hf.converged and mycc.converged and E_exx > hf.e_tot
E_cc = mycc.e_tot + mycc.ccsd_t()
print('cc-pVTZ details, %d occupied-virtual pairs' % len(D))
print('e(1s), e(2s), e(2p) = %.5f %.5f %.5f Ha' % tuple(mf.mo_energy[:3]))
print('KS gap = %.5f Ha, lowest RPA root = %.5f Ha' % (D.min(), Om[0]))
print('largest x at w=0: %.4f (dimensionless)' % pair_eigs(D, K, 0.0).max())
for w in (0.0, 0.2, 1.0, 5.0):
    print('Tr[ln(1-chi v)+chi v] at w=%.1f Ha: %.6f (dimensionless)' % (w, integrand(w)))
print('w^4 tail: formula %.4f, numeric at w=1000 Ha %.4f Ha^4' % (tail, integrand(1e3)*1e12))
print('sum Omega = %.6f Ha, Tr A = %.6f Ha' % (Om.sum(), trA))
print('Ec RPA log / lambda / plasmon = %.8f %.8f %.8f Ha' % (Ec, Ec_lam, Epl))
print('Ec RPA = %.4f eV' % (Ec*HA_EV))
print('second order direct = %.6f Ha, exchange = %.6f Ha' % (Ed, Ee))
print('Exc RPA = Ex + Ec = %.6f Ha = %.3f eV' % (Ex + Ec, (Ex + Ec)*HA_EV))
print('E PBE = %.6f Ha, E HF = %.6f Ha' % (mf.e_tot, hf.e_tot))
print('E HF functional on PBE orbitals = %.6f Ha' % E_exx)
print('E RPA total = %.6f Ha, E CCSD(T) = %.6f Ha' % (E_exx + Ec, E_cc))
print('CCSD(T) correlation = %.6f Ha' % (E_cc - hf.e_tot))
print('E RPA - E CCSD(T) = %.6f Ha = %.4f eV' % (E_exx + Ec - E_cc, (E_exx + Ec - E_cc)*HA_EV))
print('all good')
```

Printed output:

```
CHAIN: L=6, 2 up + 2 down, U=4.0 t; energies in t
vext (t): -1.0000 0.0000 -0.5000 0.0000 0.5000 -1.0000
density (per site): 1.0696 0.5224 0.4267 0.3215 0.4518 1.2080
v_s, zero mean (t): -0.9084 0.5809 0.0084 0.3594 0.8426 -0.8829
KS levels (t): -1.7089 -1.4430 -0.8637 0.3505 1.5213 2.1438
smallest many-body gap on lambda nodes = 0.4757 t
E0 = 3.124901 t, F1 = 5.389975 t
Ts = -5.068787 t, U_H = 16.921585 t
self term (1/2) sum v_rr n_r = 8.000000 t
W_0, W_0.5, W_1 = -6.110770 -6.489596 -6.697281 t
lam=0.5: dF/dlam = 10.431988 t, <W> = 10.431988 t
Exc definition = -6.46282234 t, Exc ACFD = -6.46282234 t
Ex = -6.110770 t, Ec exact = -0.352052 t
chi_1(1,1; w=1t): Lehmann -0.206490, propagated -0.206490 1/t
chi_RPA(1,1; w=1t): Dyson -0.175049, TD Hartree -0.175049 1/t
chi_s(1,1; w=1t) = -0.235982 1/t
largest x of -chi_s v at w->0 = 3.5646 (dimensionless)
Ec RPA log / lambda / plasmon = -0.46728747 -0.46728747 -0.46728747 t
Wc(lam=1): exact -0.586511 t, RPA -0.716301 t
GL2 direct / exchange / singles = -1.016132 0.476804 -0.024515 t
GL2 sum = -0.5638426 t, half slope of W = -0.5638426 t
one electron: Exc ACFD = -1.264297 t, U_H = 1.264297 t
one electron: Ec RPA = -0.135800 t
Be ATOM: PBE orbitals, all electrons; energies in hartree
cc-pvdz (14 AOs): sum(ia|ia) = 0.5834, Ex = -2.66676, Ec RPA = -0.078430 Ha
cc-pvtz (30 AOs): sum(ia|ia) = 1.1748, Ex = -2.65975, Ec RPA = -0.094555 Ha
cc-pvqz (55 AOs): sum(ia|ia) = 2.1622, Ex = -2.66314, Ec RPA = -0.125591 Ha
cc-pVTZ details, 56 occupied-virtual pairs
e(1s), e(2s), e(2p) = -3.90098 -0.20622 -0.07367 Ha
KS gap = 0.13255 Ha, lowest RPA root = 0.21459 Ha
largest x at w=0: 2.1434 (dimensionless)
Tr[ln(1-chi v)+chi v] at w=0.0 Ha: -3.288095 (dimensionless)
Tr[ln(1-chi v)+chi v] at w=0.2 Ha: -0.756682 (dimensionless)
Tr[ln(1-chi v)+chi v] at w=1.0 Ha: -0.045338 (dimensionless)
Tr[ln(1-chi v)+chi v] at w=5.0 Ha: -0.003849 (dimensionless)
w^4 tail: formula -8.9136, numeric at w=1000 Ha -8.9132 Ha^4
sum Omega = 154.008273 Ha, Tr A = 154.197382 Ha
Ec RPA log / lambda / plasmon = -0.09455485 -0.09455485 -0.09455485 Ha
Ec RPA = -2.5730 eV
second order direct = -0.156215 Ha, exchange = 0.077632 Ha
Exc RPA = Ex + Ec = -2.754302 Ha = -74.948 eV
E PBE = -14.628677 Ha, E HF = -14.572873 Ha
E HF functional on PBE orbitals = -14.571475 Ha
E RPA total = -14.666030 Ha, E CCSD(T) = -14.623790 Ha
CCSD(T) correlation = -0.050917 Ha
E RPA - E CCSD(T) = -0.042240 Ha = -1.1494 eV
all good
```
